# Why electron–hole attraction gives the absorption continuum a finite onset

**Question.** In a three-dimensional semiconductor with an allowed direct transition, free electron–hole pairs give an absorption that grows from zero as $\sqrt{\hbar\omega-E_g}$. An attraction cannot create pair states out of nothing, and just above the gap the number of states still vanishes as a square root. Why, then, does the absorption continuum start at a finite height when the electron and hole attract?

**Answer.**

### What light measures

Take one isotropic parabolic conduction band and one such valence band, and neglect the photon's momentum. The light has vector potential $A_0\cos\omega t$ along the unit vector $\mathbf e$. It couples through $(e/m_0)\mathbf A\cdot\mathbf p$, and absorption comes from the half of the cosine that varies as $e^{-i\omega t}$. The golden rule gives the transition rate per volume

$$W=\frac{2\pi}{\hbar}\left(\frac{eA_0}{2m_0}\right)^2\frac1V\sum_\nu|\langle\nu|\mathbf e\cdot\mathbf p|0\rangle|^2\,\delta(E_g+E_\nu-\hbar\omega).$$

The field amplitude is $\omega A_0$, so the intensity is $I=\tfrac12 n_rc\varepsilon_0\omega^2A_0^2$, with $n_r$ the refractive index. The absorption coefficient is $\alpha=\hbar\omega W/I$, in which $A_0$ cancels.

A pair state is a superposition $\sum_{\mathbf k}A_\nu(\mathbf k)|\mathbf k\rangle$ of vertical transitions. If the interband momentum element $p_{cv}$ is constant over the small range of $\mathbf k$ involved, the light adds these amplitudes coherently. The relative wave function is $\phi_\nu(\mathbf r)=V^{-1/2}\sum_{\mathbf k}A_\nu(\mathbf k)e^{i\mathbf k\cdot\mathbf r}$, so $\sum_{\mathbf k}A_\nu(\mathbf k)=\sqrt V\,\phi_\nu(0)$. The factor $V$ cancels, and

$$\alpha=\frac{\pi e^2P^2}{n_rc\varepsilon_0m_0^2\omega}\,D(E),\qquad D(E)=\sum_\nu|\phi_\nu(0)|^2\,\delta(E-E_\nu),$$

where $E=\hbar\omega-E_g$ and $P^2$ is $|p_{cv}|^2$ summed over spin. Light therefore does not count pair states. It counts them weighted by the probability density of finding electron and hole at the same place.

### Natural units and the free case

With reduced mass $\mu$ and static permittivity $\varepsilon$, define

$$a=\frac{4\pi\varepsilon_0\varepsilon\hbar^2}{\mu e^2},\qquad \mathrm{Ry}=\frac{\hbar^2}{2\mu a^2},\qquad \Delta=\frac{E}{\mathrm{Ry}}=k^2 .$$

Then $e^2/(4\pi\varepsilon_0\varepsilon)=2a\,\mathrm{Ry}$. From here on $r$ is in units of $a$. States with angular momentum vanish at $r=0$, so s waves alone contribute. With $\phi\propto u/r$,

$$u''+\left(k^2+\frac2r\right)u=0 .$$

For free pairs $|\phi(0)|^2=1/V$, and $D$ is the ordinary density of states:

$$D_0=\frac1{a^3\mathrm{Ry}}\int\frac{4\pi k'^2dk'}{(2\pi)^3}\,\delta(\Delta-k'^2)=\frac{1}{a^3\mathrm{Ry}}\,\frac{k^2}{2\pi^2}\,\frac1{2k}=\frac{\sqrt\Delta}{4\pi^2a^3\mathrm{Ry}} .$$

I write $D=F/(4\pi^2a^3\mathrm{Ry})$ in general, so that free pairs have $F=\sqrt\Delta$.

### The mechanism

Fix the slope $u'(0)=1$. Let $q(r)=\sqrt{k^2+2/r}$ be the local wave number. Where $q$ changes little over one wavelength, the wave has the form $u=\sqrt{C/q}\,\cos\theta$ with $\theta'=q$ and constant $C$.

This constant fixes $F$. Enclose the pair in a large sphere of radius $L$ and write $\phi=Nu/r$, so $\phi(0)=N$. The mean of $\cos^2\theta$ is ½, and normalization gives

$$1=4\pi N^2\int_0^Lu^2dr\simeq2\pi N^2C\int_0^L\frac{dr}{q}.$$

The levels follow from $\int_0^Lq\,dr+\text{const}=j\pi$. Since $\partial q/\partial\Delta=1/(2q)$, their density is $dj/d\Delta\simeq(1/2\pi)\int_0^L dr/q$. Corrections from small $r$ stay finite while the integrals grow with $L$. In the product the integrals cancel:

$$N^2\frac{dj}{d\Delta}=\frac1{4\pi^2C}\quad\Longrightarrow\quad F=\frac1C .$$

For a free pair, $u=\sin(kr)/k$ and $q=k$, so $C=k\cdot(1/k^2)=1/k$. At low energy this wave keeps rising as $u\simeq r$ until $r\sim1/k$. Its far amplitude $1/k$ therefore grows without limit while its slope at contact stays 1, and $F=k$ vanishes at the gap.

With the Coulomb attraction the wave turns over at a distance of order $a$ even at zero energy, because $q$ stays finite there. The measure of how fast $q$ changes is

$$\frac{|q'|}{q^2}=\frac1{r^2q^3}\le\frac1{\sqrt{8r}},$$

with equality at $k=0$. It falls with distance, so the wave travels outwards with little reflection and $C$ keeps the value set near the origin.

At the gap itself the equation can be solved. Put $x=\sqrt{8r}$, so $dx/dr=4/x$, and try $u=\sqrt{r/2}\,J_1(x)=\tfrac x4J_1(x)$. Because $(xJ_1)'=xJ_0$ and $J_0'=-J_1$,

$$u'=\frac4x\cdot\frac{xJ_0}{4}=J_0(x),\qquad u''=-\frac{4J_1(x)}x=-\frac{2u}{r},$$

which is the required equation, with $u'(0)=1$. Far out, $J_1$ has squared amplitude $2/(\pi x)$, so that of $u$ is $x/(8\pi)$. With $q=\sqrt{2/r}=4/x$,

$$C=\frac4x\cdot\frac x{8\pi}=\frac1{2\pi},\qquad F(0)=2\pi .$$

The early settling of $C$ can be seen numerically. The form of $u$ above implies $C=qu^2+(u'+q'u/2q)^2/q$. Evaluated on the integrated zero-energy wave at $r=5$, 50 and 1000, this gives $F=1/C=6.286$, 6.288 and 6.283, against $2\pi=6.283$.

### The Sommerfeld factor at every energy

For $k>0$, let $R=u/r$ up to a constant, so that $rR''+2R'+(k^2r+2)R=0$. Try

$$R(r)=\int_{-1}^{1}e^{ikrt}w(t)\,dt .$$

The terms proportional to $r$ give $k^2r(1-t^2)w$ under the integral. Replace $r\,e^{ikrt}$ by $(ik)^{-1}\,d(e^{ikrt})/dt$ and integrate by parts. The boundary term vanishes if $w$ is bounded, and what remains is

$$\int_{-1}^1e^{ikrt}\left\{ik\left[(1-t^2)w'-2tw\right]+2iktw+2w\right\}dt=0 .$$

The terms in $tw$ cancel, leaving $w'/w=2i\eta/(1-t^2)$ with $\eta=1/k$. Hence $w=[(1+t)/(1-t)]^{i\eta}$, whose modulus is 1, as needed.

At the origin, the substitution $s=(1+t)/2$ gives a beta integral:

$$R(0)=2\int_0^1s^{i\eta}(1-s)^{-i\eta}ds=2\,\Gamma(1+i\eta)\Gamma(1-i\eta)=\frac{2\pi\eta}{\sinh\pi\eta}.$$

At large $r$ the rapid oscillation leaves the end points alone. Near $t=1-s$ one has $w\simeq(2/s)^{i\eta}$, which contributes

$$e^{ikr}2^{i\eta}\int_0^\infty s^{-i\eta}e^{-ikrs}ds=e^{ikr}2^{i\eta}\,\Gamma(1-i\eta)\,(ikr)^{-1+i\eta}.$$

Here $|i^{-1+i\eta}|=e^{-\pi\eta/2}$ and $|\Gamma(1-i\eta)|^2=\pi\eta/\sinh\pi\eta$. The other end point gives the complex conjugate, so $R$ oscillates with amplitude

$$\frac{2}{kr}\sqrt{\frac{\pi\eta}{\sinh\pi\eta}}\;e^{-\pi\eta/2}.$$

A free wave $\sin(kr)/(kr)$ has value 1 at the origin and amplitude $1/(kr)$. At equal far amplitude, the contact density is therefore enhanced by the Sommerfeld factor

$$S=\frac{(2\pi\eta/\sinh\pi\eta)^2}{4(\pi\eta/\sinh\pi\eta)e^{-\pi\eta}}=\frac{\pi\eta\,e^{\pi\eta}}{\sinh\pi\eta}=\frac{2\pi/\sqrt\Delta}{1-e^{-2\pi/\sqrt\Delta}} .$$

The continuum part of Elliott's formula is $F=\sqrt\Delta\,S$:

$$F(\Delta)=\frac{2\pi}{1-e^{-2\pi/\sqrt\Delta}} .$$

Integrating the radial equation at $k=0.1$, 0.3, 1 and 2 reproduces this with a largest relative error of $3\times10^{-6}$.

Near the gap $S\to2\pi/\sqrt\Delta$. The diverging contact probability cancels the vanishing density of states. Far above the gap, expansion in $1/\sqrt\Delta$ gives $S\simeq1+\pi/\sqrt\Delta$, or $F\simeq\sqrt\Delta+\pi$. The relative enhancement fades slowly, and the absolute excess in $F$ tends to a constant.

### Below the gap: where the step is hidden

The bound states have energies $-1/n^2$. For their contact density, multiply $u''=(V-\Delta)u$ by $2u'$, with $V=-2/r$, and integrate from 0 to infinity. For $\int u^2dr=1$ this gives $u'(0)^2=\int V'u^2dr=2\langle r^{-2}\rangle$.

To find $\langle r^{-2}\rangle$, add the centrifugal term $l(l+1)/r^2$. The levels become $-1/(j+l+1)^2$, where $j$ counts radial nodes; the series solution terminates in this way for non-integer $l$ too. Differentiating the energy with respect to $l$ gives $(2l+1)\langle r^{-2}\rangle=2/n^3$. At $l=0$, therefore, $u'(0)^2=4/n^3$. Since $|\phi_n(0)|^2=u'(0)^2/4\pi$ in units of $a^{-3}$,

$$|\phi_n(0)|^2=\frac1{\pi a^3n^3},\qquad F_{\text{lines}}=\sum_n\frac{4\pi}{n^3}\,\delta\!\left(\Delta+\frac1{n^2}\right).$$

For large $n$ the level spacing is $2/n^3$, so the mean of $F$ is $(4\pi/n^3)/(2/n^3)=2\pi$, the same as just above the gap. The finite step thus belongs to the continuum part taken alone. Once broadening merges the highest lines, the total absorption passes through $E_g$ without a step.

A grid Hamiltonian that uses no formula for $F$ confirms this. With a Lorentzian half width of 0.05 Ry it gives $F=6.274$ at the gap. At eight energies from $-\mathrm{Ry}$ to $+\mathrm{Ry}$ it agrees with the broadened Elliott spectrum to $3\times10^{-4}$, relative to the latter.

### Why the long range matters

Suppose the attraction dies out beyond a finite range. At very low energy the wave outside is a straight line, $u\simeq A+Br$, which joins a sine of amplitude $B/k$. Then $C=k(B/k)^2=B^2/k$ and $F=k/B^2$. The square root returns, multiplied by a constant $S=1/B^2$. The exception is $B=0$, when the attraction is just about to bind another s state.

For the attraction $-(2/r)e^{-r/\lambda}$ with $\lambda=10a$, integration gives $F=0.0164$ at $\Delta=10^{-8}$, and $F$ doubles when $\Delta$ is quadrupled. At $\Delta=10^{-2}$, however, $F$ is already 6.19, and at $\Delta=1$ it is 6.288, close to the Coulomb value 6.295. Here weak screening removes the plateau in a narrow interval at the gap and leaves it almost untouched above. At other screening lengths of $10a$ or more the altered interval is also narrow, but $F$ need not fall steadily towards the gap. Close to the exceptional case $B=0$ it first rises well above $2\pi$: for $\lambda=12.7a$ it is about 20 at $\Delta=10^{-4}$.

### The size of the effect

Take rough, round values typical of a direct-gap III–V semiconductor: $E_g=1.5$ eV, masses $0.07m_0$ and $0.5m_0$, $\varepsilon=13$, $n_r=3.6$, and $|p_{cv}|^2/m_0=4$ eV for each of two spins. Then

$$\frac{\mu}{m_0}=\frac{0.07\times0.5}{0.57}=0.0614 .$$

Scaling the hydrogen Rydberg by $\mu/(m_0\varepsilon^2)$ and the hydrogen radius by $\varepsilon m_0/\mu$ gives $\mathrm{Ry}=4.94$ meV and $a=11.2$ nm. At the gap,

$$D=\frac1{2\pi a^3\mathrm{Ry}}=\frac1{2\pi(11.2\ \mathrm{nm})^3(0.00494\ \mathrm{eV})}=0.0229\ \mathrm{nm^{-3}\,eV^{-1}} .$$

The optical prefactor is 0.0325 eV nm², so $\alpha=7.4\times10^{-4}\ \mathrm{nm^{-1}}$, or about 7400 cm⁻¹. Without broadening, the continuum compares with free pairs as follows.

| Above gap (meV) | Free (cm⁻¹) | $S$ | Attracting (cm⁻¹) |
|---|---|---|---|
| 0.1 | 169 | 44.2 | 7445 |
| 1 | 533 | 14.0 | 7441 |
| 5 | 1188 | 6.26 | 7435 |
| 20 | 2352 | 3.27 | 7686 |
| 100 | 4997 | 1.86 | 9274 |

The slight fall up to 5 meV comes from the prefactor $1/\omega$, which drops by 0.3 % while $F$ rises by 0.2 %. $F$ exceeds $2\pi$ by 10 % only at 34 meV. Even at 100 meV the attraction nearly doubles the absorption.

With a half width of 0.2 meV, $F$ is 6.28 at both $-0.05$ Ry and $+0.05$ Ry: no step is visible at the gap. With 3 meV, a rough room-temperature value, and all other parameters held fixed, the absorption is about 9800 cm⁻¹ at $-\mathrm{Ry}$ and 7400 cm⁻¹ at the gap. The exciton line has shrunk to a modest peak, but the enhanced continuum remains.

### Beside a real III–V material

Band-edge absorption in materials such as GaAs is roughly $10^4$ cm⁻¹, the order found here. The single valence band is the assumption that moves the number most among those sized here. A light-hole band of mass $0.09m_0$, with the same gap and momentum strength, would add 41 % to the step. Since the step scales as $\mu^2/\varepsilon$, heavy-hole masses from 0.35 to $0.9m_0$ change it by factors of 0.90 to 1.12, and a permittivity of 11 instead of 13 raises it by 18 %. Nonparabolicity raises the density of states by about 13 % at 100 meV.

Devices also break the assumption of an undisturbed pair. The field $\mathrm{Ry}/(ea)$ is only 4.4 kV/cm, and 1 V dropped evenly across 1 µm already gives 10 kV/cm; at that field the absorption at the gap is higher than without it by about a third for a half width of 0.2 meV and by about 12 % for 3 meV, so the zero-field formula is only a rough guide there. At 300 K, about $1.5\times10^{15}$ carriers of one kind per cm³ give a static screening length of $10a$. Measured from the gap, the continuum then changes mainly within the first 0.05 meV. The binding energy of the lowest exciton falls by about 0.9 meV, and the gap itself drops by an estimated 1 meV. All of this lies inside the room-temperature broadening. At about $1.5\times10^{17}$ cm⁻³ the screening length equals $a$ (for electrons of mass $0.07m_0$, Fermi statistics raise this to $1.7\times10^{17}$ cm⁻³, and their 29 % occupation of the band-edge states then also blocks part of the absorption). With this screening the unscreened formula fails at the edge: the exciton binding shrinks to 0.02 Ry, and $F$ is 9.9 at $\Delta=0.1$. At $\Delta=1$, 4 and 20, however, $F$ is still within 5 % of the Coulomb value, so the enhancement of the continuum survives. The numerical output below lists many of these sizes and a few others.

## Computed results

```
Largest error, F by integration: 3.0e-06
Largest error, broadened spectrum: 2.7e-04
Zero-energy F=1/C read at r = 5, 50, 1000 a: 6.2857, 6.2876, 6.2832
2 pi = 6.2832
Grid F at gap, half width 0.05 Ry: 6.274
Bound |phi_n(0)|^2 pi a^3, n=1..4: 0.9998, 0.1250, 0.0370, 0.0156
Screened (length 10 a): F(4D)/F(D) at D=1e-8: 2.0000
D=1e-08: F free 0.0001, screened 0.01642, Coulomb 6.283
D=1e-04: F free 0.01, screened 1.598, Coulomb 6.283
D=1e-02: F free 0.1, screened 6.193, Coulomb 6.283
D=1e+00: F free 1, screened 6.288, Coulomb 6.295
Inputs: gap 1.5 eV, masses 0.07, 0.5 m0, permittivity 13.0, index 3.6
Input |e.p|^2/m0 per spin: 4.0 eV
Reduced mass: 0.0614 m0
Pair Rydberg Ry: 4.943 meV
Pair Bohr radius a: 11.20 nm
Continuum absorption at the gap: 7446 1/cm
0.01 meV above gap: free 53 1/cm, S 139.699, with attraction 7446 1/cm
0.1 meV above gap: free 169 1/cm, S 44.177, with attraction 7445 1/cm
1.0 meV above gap: free 533 1/cm, S 13.970, with attraction 7441 1/cm
5.0 meV above gap: free 1188 1/cm, S 6.260, with attraction 7435 1/cm
20.0 meV above gap: free 2352 1/cm, S 3.268, with attraction 7686 1/cm
100.0 meV above gap: free 4997 1/cm, S 1.856, with attraction 9274 1/cm
F exceeds 2 pi by 10% at 33.9 meV above gap
Half width 0.2 meV: at -Ry, gap, +Ry: 117714, 7438, 7425 1/cm
Half width 3.0 meV: at -Ry, gap, +Ry: 9807, 7369, 7271 1/cm
Half width 0.2 meV: F at -0.05 Ry 6.276, at +0.05 Ry 6.276
Thermal energy at 300 K: 25.85 meV
Light hole (mass 0.09 m0): extra step / main step 0.41
Hole mass 0.35 to 0.9 m0: step factor 0.90 to 1.12
Nonparabolicity: state density at 100 meV changes by 12.8 %
Rough LO phonon energy 36 meV; phonon energy/Ry 7.3
Permittivity 11 instead of 13: step factor 1.18
Carriers for screening length 10 a at 300 K: 1.48e+15 1/cm3
Carriers for screening length 1 a at 300 K: 1.48e+17 1/cm3
Conduction-band effective density at 300 K: 4.65e+17 1/cm3
Ionising field Ry/(e a): 4.41 kV/cm
Gap lower by 0.1 eV (warming, rough): 1/omega factor 1.071
Light-exciton (LT) splitting of 1s line: 0.086 meV
a / lattice constant (rough 0.57 nm): 20
```
